# Electrical continuity of randomly overlapping metal disks near 0.68 coverage: test program

```python
# Result under test: equal disks placed at random with free overlap first form
# a connected path across a large film near covered fraction 0.676.
# eta = (number per area) * pi * R^2; covered fraction = 1 - exp(-eta).
# Simulations use R = 1; side is the edge of the square film in units of R.
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix, diags
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import spsolve
from scipy.spatial import Delaunay, cKDTree

rng = np.random.default_rng(20241)


def first_spanning_count(centres, radii, side, gap=0.0):
    """Number of disks, in order of arrival, at which left and right join."""
    tree = cKDTree(centres)
    pairs = tree.query_pairs(2 * radii.max() + gap, output_type='ndarray')
    if np.ptp(radii) > 0:
        separation = np.linalg.norm(
            centres[pairs[:, 0]] - centres[pairs[:, 1]], axis=1)
        pairs = pairs[separation < radii[pairs].sum(axis=1) + gap]
    pairs = pairs[np.argsort(pairs.max(axis=1))]
    later = pairs.max(axis=1)
    left = centres[:, 0] < radii + gap
    right = centres[:, 0] > side - radii - gap

    def spans(count):
        m = np.searchsorted(later, count)
        graph = coo_matrix((np.ones(m), (pairs[:m, 0], pairs[:m, 1])),
                           shape=(count, count))
        labels = connected_components(graph, directed=False)[1]
        reached = np.zeros(count, dtype=bool)
        reached[labels[left[:count]]] = True
        return reached[labels[right[:count]]].any()

    low, high = 1, len(centres)
    assert spans(high), "not enough disks supplied"
    while high - low > 1:
        middle = (low + high) // 2
        if spans(middle):
            high = middle
        else:
            low = middle
    return high


def onset_samples(side, samples, spread=0.0, gap=0.0):
    """Onset values of eta for independent films."""
    onset = []
    total = int(1.7 * side**2 / np.pi)
    for _ in range(samples):
        centres = rng.random((total, 2)) * side
        radii = 1 + spread * np.sqrt(3) * rng.uniform(-1, 1, total)
        count = first_spanning_count(centres, radii, side, gap)
        onset.append(np.pi * np.sum(radii[:count]**2) / side**2)
    return np.array(onset)


def median_error(values):
    return np.sqrt(np.pi / 2) * values.std(ddof=1) / np.sqrt(len(values))


def euler_per_disk(eta, side):
    """Components minus holes per disk, from the complex of the disk union."""
    number = int(round(eta * side**2 / np.pi))
    base = rng.random((number, 2)) * side
    tiles = [base + side * np.array([i, j])
             for i in (-1, 0, 1) for j in (-1, 0, 1)]
    points = np.vstack(tiles)
    near = np.all((points > -6) & (points < side + 6), axis=1)
    points = points[near]
    triangles = Delaunay(points).simplices.astype(np.int64)
    q = points[triangles]
    opposite = np.stack([np.sum((q[:, (k + 1) % 3] - q[:, (k + 2) % 3])**2,
                                axis=1) for k in range(3)], axis=1)
    u, v = q[:, 1] - q[:, 0], q[:, 2] - q[:, 0]
    double_area = np.abs(u[:, 0] * v[:, 1] - u[:, 1] * v[:, 0])
    circumradius2 = (opposite.prod(axis=1)
                     / (4 * np.maximum(double_area, 1e-12)**2))
    filled = circumradius2 <= 1
    obtuse = 2 * opposite > opposite.sum(axis=1)[:, None]
    edges = np.sort(triangles[:, [[1, 2], [2, 0], [0, 1]]], axis=2)
    edges = edges.reshape(-1, 2)
    key = edges[:, 0] * len(points) + edges[:, 1]
    _, first, inverse = np.unique(key, return_index=True, return_inverse=True)
    inverse = inverse.ravel()
    has_triangle = np.bincount(inverse, np.repeat(filled, 3)) > 0
    blocked = np.bincount(inverse, obtuse.ravel()) > 0
    kept = has_triangle | (~blocked & (opposite.ravel()[first] <= 4))

    def in_cell(x):
        return np.all((x >= 0) & (x < side), axis=1)

    edge_count = np.sum(kept & in_cell(points[edges[first]].mean(axis=1)))
    face_count = np.sum(filled & in_cell(q.mean(axis=1)))
    return (number - edge_count + face_count) / number


def network_conductance(centres, side, count):
    """Kirchhoff solution, one unit conductor per contact, unit voltage."""
    x = centres[:count, 0]
    pairs = cKDTree(centres[:count]).query_pairs(2.0, output_type='ndarray')
    link = coo_matrix((np.ones(len(pairs)), (pairs[:, 0], pairs[:, 1])),
                      shape=(count, count))
    link = (link + link.T).tocsc()
    left = (x < 1).astype(float)
    right = (x > side - 1).astype(float)
    degree = np.asarray(link.sum(axis=1)).ravel()
    # a tiny leak fixes the potential of isolated clusters
    matrix = (diags(degree + left + right + 1e-9) - link).tocsc()
    return float(right @ spsolve(matrix, left))


# ---- coverage law and number of contacts on a periodic film
phi_topic = 0.676
eta_topic = -np.log(1 - phi_topic)
side = 250.0
number = int(round(eta_topic * side**2 / np.pi))
tree = cKDTree(rng.random((number, 2)) * side, boxsize=side)
distance = tree.query(rng.random((100000, 2)) * side)[0]
covered_sampled = np.mean(distance < 1)
contacts = 2 * len(tree.query_pairs(2.0, output_type='ndarray')) / number
assert abs(covered_sampled - phi_topic) < 0.012   # sampling noise about 0.003
assert abs(contacts - 4 * eta_topic) < 0.12       # sampling noise about 0.02
print(f"eta at covered fraction {phi_topic}: {eta_topic:.4f}")
print(f"covered fraction by random points: {covered_sampled:.4f}")
print(f"contacts per disk, counted: {contacts:.3f}")
print(f"contacts per disk, 4 eta: {4 * eta_topic:.3f}")

# ---- Euler density and the hand estimate
for eta in (0.5, 1.0, 1.5):
    counted = euler_per_disk(eta, 250.0)
    formula = np.exp(-eta) * (1 - eta)
    assert abs(counted - formula) < 0.03          # noise about 0.006
    print(f"Euler number per disk, eta {eta}: counted {counted:.4f}, "
          f"formula {formula:.4f}")
print(f"hand estimate of covered fraction: {1 - np.exp(-1):.4f}")

# ---- numerical threshold from two film sizes
small = onset_samples(50.0, 600)
large = onset_samples(100.0, 250)
med_small, med_large = np.median(small), np.median(large)
err_small, err_large = median_error(small), median_error(large)
weight = 1 / (2**1.75 - 1)
eta_c = med_large + weight * (med_large - med_small)
eta_err = np.hypot((1 + weight) * err_large, weight * err_small)
phi_c = 1 - np.exp(-eta_c)
phi_err = np.exp(-eta_c) * eta_err
assert phi_err < 0.004
assert abs(phi_c - phi_topic) < 4 * phi_err
print(f"median onset eta, side 50 R: {med_small:.4f} +- {err_small:.4f}")
print(f"median onset eta, side 100 R: {med_large:.4f} +- {err_large:.4f}")
print(f"extrapolated eta_c: {eta_c:.4f} +- {eta_err:.4f}")
print(f"extrapolated covered fraction: {phi_c:.4f} +- {phi_err:.4f}")
crossed_small = np.mean(small < eta_topic)
assert abs(crossed_small - 0.5) < 0.12
print(f"films joined at 0.676, side 50 R: {crossed_small:.3f}")
joined = [np.mean(large < -np.log(1 - f)) for f in (0.632, 0.676, 0.720)]
assert joined[0] < 0.1 and abs(joined[1] - 0.5) < 0.12 and joined[2] > 0.9
for f, share in zip((0.632, 0.676, 0.720), joined):
    print(f"films joined at {f:.3f}, side 100 R: {share:.3f}")
std_small, std_large = small.std(ddof=1), large.std(ddof=1)
exponent = np.log(std_small / std_large) / np.log(2)
assert abs(exponent - 0.75) < 0.25                # noise about 0.08
# the fixed number of disks also lowers the exponent slightly at these sizes
print(f"scatter exponent, measured (theory 0.75): {exponent:.2f}")

# ---- Kirchhoff check of continuity
before, at_onset, at_80, at_90 = [], [], [], []
for _ in range(20):
    centres = rng.random((int(2.4 * 50**2 / np.pi), 2)) * 50
    count = first_spanning_count(centres, np.ones(len(centres)), 50.0)
    before.append(network_conductance(centres, 50.0, count - 1))
    at_onset.append(network_conductance(centres, 50.0, count))
    for f, store in ((0.8, at_80), (0.9, at_90)):
        n_disks = int(-np.log(1 - f) * 50**2 / np.pi)
        store.append(network_conductance(centres, 50.0, n_disks))
assert max(before) < 1e-6 and min(at_onset) > 1e-3
assert np.mean(at_onset) < 0.2 * np.mean(at_90)
print("mean conductance, side 50 R, in units of one contact:")
print(f"  one disk before onset: {np.mean(before):.1e}")
print(f"  at onset: {np.mean(at_onset):.4f}")
print(f"  at covered fraction 0.80: {np.mean(at_80):.3f}")
print(f"  at covered fraction 0.90: {np.mean(at_90):.3f}")

# ---- worked example: rough values for silver islands on glass,
# taken as flat-topped cylinders; rounded caps of this height hold less metal
radius_nm, height_nm = 10.0, 8.0
density_cm2 = eta_topic / (np.pi * radius_nm**2) * 1e14
print(f"island radius: {radius_nm:.1f} nm, height: {height_nm:.1f} nm")
print(f"island density at continuity: {density_cm2:.3e} cm^-2")
print(f"nominal thickness, metal conserved: {eta_topic * height_nm:.2f} nm")
print(f"nominal thickness, overlaps once: {phi_topic * height_nm:.2f} nm")
print(f"bare fraction at continuity: {1 - phi_topic:.3f}")
print(f"disks for 99 % cover / disks at continuity: "
      f"{np.log(100) / eta_topic:.2f}")

# ---- neglected effect: finite electrode gap
for gap_nm, std in ((500, std_small), (1000, std_large),
                    (10000, std_large * 10**-0.75)):
    print(f"rms scatter of onset cover, {gap_nm} nm square: "
          f"{np.exp(-eta_topic) * std:.4f}")

# ---- neglected effect: tunnelling across narrow gaps
# resistances are rough: square barrier, exponential factor only, no image force
tunnel = onset_samples(50.0, 150, gap=1.0 / radius_nm)
tunnel_formula = med_small / (1 + 1.0 / (2 * radius_nm))**2
tunnel_err = np.hypot(median_error(tunnel), err_small)
assert abs(np.median(tunnel) - tunnel_formula) < 4 * tunnel_err
print(f"onset eta with 1 nm gaps, side 50 R: simulated "
      f"{np.median(tunnel):.3f}, formula {tunnel_formula:.3f}")
barrier_eV, channels = 4.5, 100
kappa = np.sqrt(2 * const.m_e * barrier_eV * const.e) / const.hbar
print(f"barrier: {barrier_eV} eV, channels: {channels}, "
      f"decay constant: {kappa * 1e-9:.2f} nm^-1")
for gap_nm in (0.3, 1.0):
    eta_gap = eta_topic / (1 + gap_nm / (2 * radius_nm))**2
    transmission = np.exp(-2 * kappa * gap_nm * 1e-9)
    resistance = const.h / (2 * const.e**2) / (channels * transmission)
    print(f"gap {gap_nm} nm: onset cover {1 - np.exp(-eta_gap):.4f}, "
          f"resistance {resistance:.1e} ohm")

# ---- neglected effect: spread of island radius
mixed = onset_samples(50.0, 150, spread=0.2)
cover_equal = 1 - np.exp(-med_small)
cover_mixed = 1 - np.exp(-np.median(mixed))
mixed_err = np.exp(-np.median(mixed)) * median_error(mixed)
assert abs(cover_mixed - cover_equal) < 0.02
print(f"onset cover, side 50 R, equal disks: {cover_equal:.4f} "
      f"+- {np.exp(-med_small) * err_small:.4f}")
print(f"onset cover, side 50 R, 20 % radius spread: {cover_mixed:.4f} "
      f"+- {mixed_err:.4f}")

# ---- neglected effect: no new centre within R of an earlier one
excluded_eta, excluded_cover = [], []
for _ in range(80):
    trial = rng.random((int(8 * 50**2 / np.pi), 2)) * 50
    close = cKDTree(trial).query_pairs(1.0, output_type='ndarray')
    close = np.sort(close, axis=1)
    close = close[np.argsort(close[:, 1])]
    alive = [True] * len(trial)
    for earlier, later_one in close.tolist():
        if alive[earlier]:
            alive[later_one] = False
    centres = trial[np.array(alive)]
    count = first_spanning_count(centres, np.ones(len(centres)), 50.0)
    probes = 1 + 48 * rng.random((4000, 2))
    nearest = cKDTree(centres[:count]).query(probes)[0]
    excluded_eta.append(np.pi * count / 50**2)
    excluded_cover.append(np.mean(nearest < 1))
excluded_eta = np.array(excluded_eta)
excluded_cover = np.array(excluded_cover)
assert excluded_cover.mean() > np.mean(1 - np.exp(-excluded_eta))
print(f"onset eta with exclusion radius R: {np.median(excluded_eta):.3f} "
      f"+- {median_error(excluded_eta):.3f}")
print(f"onset cover with exclusion radius R: {np.median(excluded_cover):.4f} "
      f"+- {median_error(excluded_cover):.4f}")

# ---- neglected effect: full coalescence of a touching pair, same shape
merged_radius = 2**(1 / 3) * radius_nm
print(f"touching pair length: {4 * radius_nm:.1f} nm, "
      f"after full merging: {2 * merged_radius:.1f} nm")
print(f"covered area lost by full merging of the pair: "
      f"{100 * (1 - merged_radius**2 / (2 * radius_nm**2)):.1f} %")
print("all assertions hold")
```

Output:

```
eta at covered fraction 0.676: 1.1270
covered fraction by random points: 0.6773
contacts per disk, counted: 4.481
contacts per disk, 4 eta: 4.508
Euler number per disk, eta 0.5: counted 0.2985, formula 0.3033
Euler number per disk, eta 1.0: counted 0.0008, formula 0.0000
Euler number per disk, eta 1.5: counted -0.1119, formula -0.1116
hand estimate of covered fraction: 0.6321
median onset eta, side 50 R: 1.1297 +- 0.0053
median onset eta, side 100 R: 1.1395 +- 0.0053
extrapolated eta_c: 1.1436 +- 0.0079
extrapolated covered fraction: 0.6813 +- 0.0025
films joined at 0.676, side 50 R: 0.483
films joined at 0.632, side 100 R: 0.008
films joined at 0.676, side 100 R: 0.452
films joined at 0.720, side 100 R: 0.976
scatter exponent, measured (theory 0.75): 0.62
mean conductance, side 50 R, in units of one contact:
  one disk before onset: 0.0e+00
  at onset: 0.0640
  at covered fraction 0.80: 0.478
  at covered fraction 0.90: 1.635
island radius: 10.0 nm, height: 8.0 nm
island density at continuity: 3.587e+11 cm^-2
nominal thickness, metal conserved: 9.02 nm
nominal thickness, overlaps once: 5.41 nm
bare fraction at continuity: 0.324
disks for 99 % cover / disks at continuity: 4.09
rms scatter of onset cover, 500 nm square: 0.0334
rms scatter of onset cover, 1000 nm square: 0.0218
rms scatter of onset cover, 10000 nm square: 0.0039
onset eta with 1 nm gaps, side 50 R: simulated 1.037, formula 1.025
barrier: 4.5 eV, channels: 100, decay constant: 10.87 nm^-1
gap 0.3 nm: onset cover 0.6651, resistance 8.8e+04 ohm
gap 1.0 nm: onset cover 0.6402, resistance 3.6e+11 ohm
onset cover, side 50 R, equal disks: 0.6769 +- 0.0017
onset cover, side 50 R, 20 % radius spread: 0.6832 +- 0.0037
onset eta with exclusion radius R: 0.856 +- 0.008
onset cover with exclusion radius R: 0.6841 +- 0.0047
touching pair length: 40.0 nm, after full merging: 25.2 nm
covered area lost by full merging of the pair: 20.6 %
all assertions hold
```
